# When a field removes antipolar order without double hysteresis

A thin antiferroelectric film between metal electrodes can show two hysteresis loops, one at positive and one at negative field, with almost no polarisation left between them. The usual picture is simple. At zero field two sublattices are polarised in opposite directions, a strong field turns one of them over, and the film jumps to a polar state. It is tempting to read this backwards and expect a double loop wherever there is antipolar order. The film below has an antipolar ground state and loses its order in a field, but has no loop.

## The model

Let $P_a$ and $P_b$ be the contributions of two identical sublattices to the polarisation, both along one axis, with the field $E$ inside the film along the same axis. The film is uniform, and strain, gradients and thermal fluctuations are left out for now. The free-energy density is

$$f=\frac r2(P_a^2+P_b^2)+gP_aP_b+\frac u4(P_a^4+P_b^4)-E(P_a+P_b),\qquad u>0.$$

A positive $g$ favours opposite sublattices. The natural variables are the net polarisation $P=P_a+P_b$ and the antipolar order $A=P_a-P_b$. Since $P_a=(P+A)/2$ and $P_b=(P-A)/2$,

$$P_a^2+P_b^2=\frac{P^2+A^2}{2},\qquad P_aP_b=\frac{P^2-A^2}{4},$$
$$P_a^4+P_b^4=\frac{P^4+6P^2A^2+A^4}{8}.$$

Define the net stiffness $k=g+r$ and the antipolar drive $s=g-r$. Then

$$f=\frac k4P^2-\frac s4A^2+\frac u{32}(P^4+6P^2A^2+A^4)-EP.$$

Antipolar order needs $s>0$. The term $P^2A^2$ is positive, so net polarisation suppresses the order. The question is whether that happens gradually or in a jump.

At fixed $P$, the energy is stationary in $A$ when

$$\frac{\partial f}{\partial A}=A\left[-\frac s2+\frac u8(3P^2+A^2)\right]=0.$$

The lowest energy is therefore at

$$A^2=\frac{4s}{u}-3P^2\quad\text{for } P^2<P_c^2=\frac{4s}{3u},$$

and at $A=0$ for larger $|P|$. Below $P_c$ the point $A=0$ is a maximum in $A$, because the coefficient of $A^2$ in $f$ is negative there.

Stationarity in $P$ gives the field:

$$E=\frac k2P+\frac u8P^3+\frac{3u}{8}PA^2.$$

On the antipolar branch the last term is $\tfrac32sP-\tfrac98uP^3$, so

$$E=\frac{k+3s}{2}P-uP^3\qquad(|P|\le P_c).$$

On the polar branch, where $A=0$,

$$E=\frac k2P+\frac u8P^3\qquad(|P|\ge P_c).$$

## The counter-example

Take a 10 nm model film, called film B, with

$$r=1.40\times10^9,\quad g=1.80\times10^9\ \text{m/F},\quad u=8.0\times10^{10}\ \text{m}^5/(\text{F C}^2).$$

Then $k=3.2\times10^9$ m/F and $s=0.4\times10^9$ m/F. At zero field $P=0$ and

$$A=2\sqrt{s/u}=0.1414\ \text{C/m}^2=14.1\ \mu\text{C/cm}^2.$$

Its energy is $-s^2/u+s^2/(2u)=-s^2/(2u)$, below the value zero of the unpolarised state. The film is antipolar.

Now apply a field. In SI units the antipolar branch is

$$E=2.2\times10^9P-8.0\times10^{10}P^3,$$

with slope $dE/dP=2.2\times10^9-2.4\times10^{11}P^2$. The slope falls as $P$ grows, so it is smallest at the end of the branch. There $P_c^2=6.67\times10^{-3}\ \text{C}^2/\text{m}^4$, or $P_c=8.16\ \mu\text{C/cm}^2$, and the slope is

$$(2.2-1.6)\times10^9=0.6\times10^9\ \text{m/F}>0.$$

The polar branch has the positive slope $k/2+3uP^2/8$. The two branches meet at

$$E_c=P_c\left(\frac k2+\frac s6\right)=0.0816\times1.667\times10^9\ \text{V/m}=1.36\ \text{MV/cm}.$$

Thus $E$ rises continuously with $P$ over the whole curve. To each field belongs one value of $P$, and to that $P$ one value of $A^2$. The states with $A$ and $-A$ are separate minima, but they have the same $P$ and energy and count as one state here. There is no minimum with a different polarisation in which the film could be held, and so no hysteresis. Following the minimum numerically up and down in field gave the same polarisation to within $3\times10^{-12}\ \mu\text{C/cm}^2$.

The loss of order is still visible in the small-signal permittivity $1+(dP/dE)/\varepsilon_0$. It is 52 at zero field, rises to 189 just below $E_c$, and drops to 64 just above. A reversible peak at finite field is what remains of the transition.

## The general statement

For the quartic model with $s>0$ and $k>-s$, the ground state is antipolar, and three cases follow:

- If $k\ge5s$, the field removes $A$ continuously and without hysteresis.
- If $-s/3<k<5s$, slow uniform switching gives two loops separated by an interval around zero field.
- If $-s<k<-s/3$, the ground state is antipolar, but a polar state once induced survives at zero field.

**Ground state.** If $k<0$, a polar state exists at zero field with $P^2=-4k/u$ and energy $-k^2/(2u)$. The antipolar energy $-s^2/(2u)$ is lower when $s>|k|$. If $k\ge0$, there is no such polar state. A state with both $P$ and $A$ nonzero would need $P^2=(k+3s)/(2u)$ on the antipolar branch. The slope there is $(k+3s)/2-3(k+3s)/2<0$, so it is not a minimum.

**Continuous case.** Let $\phi(P)$ be the zero-field energy after minimisation over $A$. Because $f$ is stationary in $A$, or $A$ stays at zero, $\phi'(P)$ is the field $E(P)$ found above. It is continuous at $P_c$. On the antipolar branch

$$\phi''=\frac{k+3s}{2}-3uP^2,$$

which is smallest at $P_c$:

$$\phi''(P_c^-)=\frac{k+3s}{2}-4s=\frac{k-5s}{2}.$$

If $k\ge5s$, then $\phi'$ increases strictly, even at $k=5s$, where its slope vanishes only at the points $\pm P_c$. Hence $\phi(P)-EP$ has a single minimum, which moves continuously with $E$, and $A^2=4s/u-3P^2$ goes continuously to zero. Convexity gives a further result. A mixture of two uniform states has an average energy no lower than that of the uniform state with the same mean polarisation, even before any wall energy is added. A numerical minimisation over $A$, without the branch formulas, puts the threshold at $k/s=4.99$, which agrees with 5 within its grid error.

**Discontinuous case.** If $k<5s$, the slope becomes negative beyond

$$P_s^2=\frac{k+3s}{6u}<P_c^2.$$

States between $P_s$ and $P_c$ are unstable and must be skipped. At $P_s$ the order is still finite, $A^2=(5s-k)/(2u)$, so it is lost in a jump. The field at which the antipolar state becomes unstable is

$$E_\text{up}=P_s\left(\frac{k+3s}{2}-uP_s^2\right)=\frac{k+3s}{3}P_s.$$

On the way down, the polar state is stable against $A$ until $P$ falls to $P_c$, that is, until

$$E_\text{down}=P_c\left(\frac k2+\frac s6\right).$$

This is lower than $E_\text{up}$, because $E$ falls along the unstable part of the branch. If $k>-s/3$, then $E_\text{down}>0$. Between zero field and $E_\text{down}$ the antipolar state is then the only minimum, so the film must return to it. By symmetry a second loop lies at negative field. If $k<-s/3$, the polar state is still a local minimum at zero field. Following the minima numerically for $k=-0.5s$ left a remanence of $1.414\sqrt{s/u}$, as $P^2=-4k/u$ requires. For $k=-0.2s$ it left none.

## What stiffness means for the sublattices

The condition $k\ge5s$ reads $g+r\ge5(g-r)$, or $6r\ge4g$. Together with $s>0$ this is

$$\frac{2g}{3}\le r<g.$$

So $r$ must be positive. A single sublattice would then not polarise by itself, and the order is produced by the coupling $g$. If instead $r\le0$, each sublattice is unstable or marginal alone. Then $k=s+2r\le s$, and the loss of order is discontinuous.

The same inequality has a consequence for temperature. Suppose warming raises $r$ while $g>0$ and $u$ stay fixed. Antipolar order disappears at $r=g$, but $r$ passes $2g/3$ first. Within this mean-field model, a film that starts with double loops therefore has a range of continuous, loop-free behaviour before its zero-field order is lost.

## Near the critical field

For $k>5s$ and $E$ just below $E_c$, the antipolar branch gives $P_c-P\approx2(E_c-E)/(k-5s)$. Since $A^2=3(P_c^2-P^2)\approx6P_c(P_c-P)$,

$$A^2\approx\frac{12P_c}{k-5s}(E_c-E).$$

The order vanishes as a square root of the distance in field. The susceptibility $dP/dE$ drops from $2/(k-5s)$ to $2/(k+s)$. The second value follows from the polar slope $k/2+3uP_c^2/8=(k+s)/2$.

At $k=5s$ the linear term is absent. With $x=P_c-P$, the branch gives $E_c-E=3uP_cx^2-ux^3$, and to leading order

$$A^2\approx6P_c\sqrt{\frac{E_c-E}{3uP_c}}.$$

Now $A$ itself goes as the fourth root. The susceptibility diverges as the field approaches $E_c$ from below, but there is still no jump.

## A film that does have double loops

Film A has the same $u$ and thickness as film B, but $s=1.8\times10^9$ and $k=0.9\times10^9$ m/F, so $k/s=0.5$. Both $s$ and $k$ differ from film B. Here

$$P_s=\sqrt{\frac{6.3\times10^9}{4.8\times10^{11}}}=0.1146\ \text{C/m}^2,$$
$$E_\text{up}=2.1\times10^9\times0.1146\ \text{V/m}=2.41\ \text{MV/cm}.$$

With $P_c=0.1732\ \text{C/m}^2$,

$$E_\text{down}=0.1732\times(0.45+0.30)\times10^9\ \text{V/m}=1.30\ \text{MV/cm}.$$

At $E_\text{up}$ the polarisation jumps from 11.5 to $23.7\ \mu\text{C/cm}^2$. Each loop dissipates 15.4 J/cm³.

To isolate the effect of stiffness, keep $s$ and $u$ of film A and raise $k$ alone to $5s$. The jump disappears, but the critical field becomes 8.3 MV/cm, and it rises further with $k$. With an assumed breakdown field of 4 MV/cm the transition would not be reached. A missing loop can thus mean a continuous transition, as in film B, or one beyond the accessible field.

## How firm is the number 5?

The factor 5 belongs to the quartic form chosen. Consider strain that couples to $P_a^2+P_b^2$ and is free to relax. Minimising a linear coupling plus a quadratic elastic energy leaves a negative square, written here as $-(mu/8)(P_a^2+P_b^2)^2$ with $0<m<1$. As $(P_a^2+P_b^2)^2=(P^2+A^2)^2/4$, the quartic part becomes

$$\frac u{32}(\alpha P^4+2\beta P^2A^2+\alpha A^4),\quad \alpha=1-m,\quad\beta=3-m.$$

Then $A^2=(4s/u-\beta P^2)/\alpha$, $P_c^2=4s/(\beta u)$, and

$$E=\left(\frac k2+\frac{\beta s}{2\alpha}\right)P-\frac u8\,\frac{\beta^2-\alpha^2}{\alpha}P^3.$$

Since $\beta>\alpha$, the slope is again smallest at $P_c$, where it equals $k/2-\beta s/\alpha+3\alpha s/(2\beta)$. The threshold is therefore

$$\frac ks=\frac{2\beta}{\alpha}-\frac{3\alpha}{\beta}.$$

It returns 5 for $m=0$ and gives 6.14 for $m=0.2$. Softening by strain favours the jump.

A sixth-order term $v(P_a^6+P_b^6)/6$ also matters. Let $w$ be the energy of one sublattice without the coupling $g$, and write $P_{a,b}=p\pm q$. At the critical field $p=p_0$ with $w''(p_0)=g$. For $p=p_0+\delta$, the leading terms are

$$2g\delta^2+w'''\delta q^2+\frac{w''''}{12}q^4.$$

Minimising over $\delta$ gives $\delta=-w'''q^2/(4g)$ and leaves the coefficient $w''''/12-(w''')^2/(8g)$ for $q^4$. The transition is locally continuous if $2gw''''>3(w''')^2$. For the quartic model, $w'''=6up_0$, $w''''=6u$ and $up_0^2=s/3$, which gives $g>3s$, or $k>5s$ as before. With $\eta=vp_0^2/u$, the ratio of sixth-order to quartic force at the transition, one has $s=up_0^2(3+5\eta)$, $w'''=up_0(6+20\eta)$ and $w''''=u(6+60\eta)$. Hence the threshold is

$$\frac ks=\frac{3(6+20\eta)^2}{(6+60\eta)(3+5\eta)}-1.$$

A ratio of $+0.03$ lowers it to 4.32, and $-0.03$ raises it to 6.31. A negative $v$ needs still higher terms to bound the energy at large polarisation. Film B, at $k/s=8$, stays continuous under each of these changes taken singly, but the margin is thin. The threshold reaches 8 at $\eta\approx-0.05$ or $m\approx0.4$, and $m=0.2$ together with the same negative $v$ raises it to about 8.9.

## Layers in series

In a gate stack the applied voltage also drops across other layers. For a film of thickness $d$ and a charge-free dielectric of thickness $t$ and permittivity $\varepsilon_i$, continuity of $D=\varepsilon_0E+P$ gives

$$V=Ed+\frac{t}{\varepsilon_0\varepsilon_i}(\varepsilon_0E+P).$$

With $\ell=t/\varepsilon_i$, this becomes

$$\frac{V}{d+\ell}=E+\lambda P,\qquad\lambda=\frac{\ell}{\varepsilon_0(d+\ell)}.$$

Since $E$ contains $kP/2$, the layer replaces $k$ by $k+2\lambda$ in the relation between voltage and polarisation. An assumed total electrode screening length $\ell=0.02$ nm changes $k/s$ from 0.50 to 0.75 in film A and from 8.0 to 9.1 in film B.

For film A the formula says that 1.45 nm of SiO₂, with $\varepsilon_i=3.9$, would remove the uniform loop. This is not a usable design rule. When the film reaches $P_c$, the oxide field would be about 50 MV/cm, far above the roughly 10 MV/cm that good SiO₂ withstands. Charge would enter or the oxide would fail first. Moreover, the film's own $\phi(P)$ remains non-convex. Wide regions, each with its own oxide field, gain nothing by splitting into antipolar and polar parts. Regions fine enough to share one oxide field could lower the energy, but only if their walls cost little. The uniform calculation leaves this possibility out.

## Comparison with real films

Film A was given round parameters in the rough regime of antiferroelectric ZrO₂ films: a permittivity of some tens, switching at a few MV/cm and a polarisation near $20\ \mu\text{C/cm}^2$. In ZrO₂ the double loop can arise from a field-driven change between a nonpolar tetragonal and a polar orthorhombic phase, so the two sublattices are only an effective description. Film B stands for no particular material, and its peak permittivity of 189 is far above that of ordinary zirconia.

The model also assumes uniform switching without thermal activation, which need not hold in a real film. The energies of film A's two states are equal at 1.98 MV/cm, where the uniform barrier is 2.2 J/cm³. At 300 K this is 40 $k_BT$ for a volume of 75 nm³, that of a cube of edge 4.2 nm, without wall or electrostatic energy. A compact region buried in the film carries bound charge on its surface. For a sphere in an isotropic host of permittivity about 60, this raises the polar state by roughly 6 J/cm³ at that field, more than the barrier itself. A column that spans the film between ideal electrodes avoids this cost, and narrow columns may switch early if their walls cost little. Activation towards the lower state can move the upward field from 2.41 down towards 1.98 MV/cm, and the downward field from 1.30 up towards the same value. In film B, the order in a 5 nm cube gains only $k_BT$ at 0.09 MV/cm below $E_c$, which sets the scale of thermal rounding. A thermal average over such a cube, treated as uniform and isolated, lowers the permittivity peak from 189 to about 100 and moves it to about 1.24 MV/cm.

Warming acts on $k/s$ as well. In the unordered state above the ordering temperature, $A=0$ and $E=kP/2$ at small $P$, so a Curie–Weiss law with constant $C$ gives $dr/dT=2/(\varepsilon_0C)$ at fixed $g$. With an assumed $C=10^5$ K, going from 300 to 358 K raises $k/s$ from 0.50 to 0.62 in film A and from 8.0 to 12.4 in film B. Neither changes its type of transition.

Tunnelling through an ideal film is negligible at the switching field, but not far above it. For a 2 eV barrier and a mass of $0.2\,m_e$, the zero-temperature Fowler–Nordheim estimate at $E_\text{up}$ is $6\times10^{-6}\ \mu\text{C/cm}^2$ in 1 ms, against a switching step of about $12\ \mu\text{C/cm}^2$. The thermal spread of electron energies at 300 K raises the estimate roughly threefold, which leaves it negligible. The current rises steeply with field, however: the same zero-temperature estimate gives about $0.9\ \mu\text{C/cm}^2$ in 1 ms at 3.5 MV/cm and about $25\ \mu\text{C/cm}^2$ at 4 MV/cm, more than the switching step. Leakage through defects is not included and can be much larger. The full set of values is in the numerical output below.

## Computed results

```
Numerical threshold k/s: 4.99
Tricritical power of A^2: 0.500
Remanence at k/s=-0.5: 1.414 sqrt(s/u)
Remanence at k/s=-0.2: 0.000 sqrt(s/u)
Both films: u = 8.0e+10 m^5/(F C^2)
Both films: thickness = 10.0 nm
Assumed breakdown field: 4.0 MV/cm
Film A: s = 1.80e+09 m/F, k = 9.00e+08 m/F
Film A: r = -4.50e+08 m/F, g = 1.35e+09 m/F
Film A: k/s = 0.50
Film A: zero-field permittivity = 36.9
Film A: Ps = 11.46 uC/cm2
Film A: Pc = 17.32 uC/cm2
Film A: P after up-jump = 23.74 uC/cm2
Film A: Eup formula = 2.406 MV/cm
Film A: Eup sweep = 2.408 MV/cm
Film A: Edown formula = 1.299 MV/cm
Film A: Edown sweep = 1.299 MV/cm
Film A: equal-enthalpy field = 1.984 MV/cm
Film A: loss in one loop = 15.40 J/cm3
Film A stiffened to k=5s: Ec = 8.31 MV/cm
Film B: s = 4.00e+08 m/F, k = 3.20e+09 m/F
Film B: r = 1.40e+09 m/F, g = 1.80e+09 m/F
Film B: k/s = 8.00
Film B: zero-field A = 14.14 uC/cm2
Film B: Pc = 8.16 uC/cm2
Film B: Ec = 1.361 MV/cm
Film B: largest up/down gap = 3.0e-12 uC/cm2
Film B: zero-field permittivity = 52.3
Film B: permittivity just below Ec = 189.2
Film B: permittivity just above Ec = 63.7
Threshold k/s, strain softening m=0.2: 6.14
Threshold k/s, sixth/quartic force -0.03: 6.31
Threshold k/s, sixth/quartic force +0.03: 4.32
Temperature: 300 K
Film A: barrier at equal enthalpy = 2.218 J/cm3
Film A: cube edge for 40 kT barrier = 4.21 nm
Film B: thermal rounding, 5 nm cube = 0.092 MV/cm
Assumed Curie constant: 1.0e+05 K
Film A: k/s at 358 K = 0.62
Film B: k/s at 358 K = 12.38
Assumed total electrode screening length: 0.02 nm
Film A: k/s with screening = 0.75
Film B: k/s with screening = 9.13
SiO2 permittivity used: 3.9
Film A: SiO2 thickness removing uniform loop = 1.45 nm
Film A: SiO2 field at Pc = 50.5 MV/cm
Leakage inputs: barrier 2.0 eV, mass 0.2 m_e
Film A: tunnelling current at Eup = 5.6e-09 A/cm2
Film A: charge leaked in 1 ms = 5.6e-06 uC/cm2
```
